**Static ionization rate of hydrogen 1s: leading formula and complex resonance energy**

The program tests the weak-field rate $\Gamma\to(4/F)e^{-2/(3F)}$, where $F$ is the static field and $\Gamma$ the decay rate, both in atomic units. The reference rate is $-2\,\mathrm{Im}\,E$, with the complex energy $E$ found from high-precision power series of the separated equations in $\xi=r+z$ and $\eta=r-z$. Assertions cover the separation, the first-order field distortion, the flux formula, the Airy connection and the two action integrals. They also require that the resonance rate at $F=0.05$ be unchanged when the end points and the complex ray are changed. The ratio of resonance to leading rate extrapolates to 0.9998 at zero field and must lie within $10^{-3}$ of 1. At $F=0.03$ the ratio is 0.751, and at $F=0.1$ it is 0.286, so the leading formula overestimates the rate at these fields. A separate calculation at $F=10^{-6}$ shows that matching to the undistorted tail fails once $F\eta_0^2$ is no longer small, where $\eta_0$ is the matching point.

## Program and output

```python
"""Static-field ionization of hydrogen 1s, atomic units.
Result under test: Gamma -> (4/F) exp(-2/(3F)) as the field F -> 0.
H = -Laplacian/2 - 1/r + F z;  xi = r + z, eta = r - z;  E = E_r - i Gamma/2.
psi = f(xi) g(eta), separation constants beta1 + beta2 = 1, chi = sqrt(eta) psi.
Reference: complex resonance energy from power series of the separated equations,
with no semiclassical approximation."""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.special import airy
from scipy.constants import physical_constants


def leading_rate(field):
    return 4 / field * np.exp(-2 / (3 * field))


# Separation: Cartesian Hamiltonian against the parabolic operators
x, y, z = sp.symbols("x y z", real=True)
u, v = sp.symbols("u v", positive=True)
F_s, E_s, b_s = sp.Rational(1, 7), sp.Rational(-2, 5), sp.Rational(1, 3)
f_test = (1 + u**2) * sp.exp(-u / 3)
g_test = sp.sin(v) + v
r = sp.sqrt(x**2 + y**2 + z**2)
psi = f_test.subs(u, r + z) * g_test.subs(v, r - z)
lhs = (-sum(sp.diff(psi, q, 2) for q in (x, y, z)) / 2
       + (-1 / r + F_s * z - E_s) * psi)
op_f = sp.diff(u * sp.diff(f_test, u), u) + (E_s*u/2 - F_s*u**2/4 + b_s) * f_test
op_g = sp.diff(v * sp.diff(g_test, v), v) + (E_s*v/2 + F_s*v**2/4 + 1 - b_s) * g_test
rhs = -2 / (u + v) * (op_f * g_test + f_test * op_g)
point = {x: 0.7, y: -0.4, z: 0.9}
r_num = float(r.subs(point))
lhs_num = float(lhs.subs(point).evalf())
rhs_num = float(rhs.subs({u: r_num + 0.9, v: r_num - 0.9}).evalf())
assert abs(lhs_num - rhs_num) < 1e-10 * max(1, abs(lhs_num))

# Removing the first derivative produces the term 1/(4 eta^2)
chi = sp.Function("chi")(v)
removed = sp.diff(v * sp.diff(chi / sp.sqrt(v), v), v) / sp.sqrt(v)
assert sp.simplify(removed - sp.diff(chi, v, 2) - chi / (4 * v**2)) == 0

# First-order distortion of the eta factor by the field
F_sym = sp.symbols("F")
g_first = sp.exp(-v / 2) * (1 + F_sym * (v**2 / 8 + v / 2))
residual = (sp.diff(v * sp.diff(g_first, v), v)
            + (-v/4 + F_sym*v**2/4 + sp.Rational(1, 2) - F_sym/2) * g_first)
residual = sp.expand(sp.simplify(residual * sp.exp(v / 2)))
assert sp.simplify(residual.coeff(F_sym, 0)) == 0
assert sp.simplify(residual.coeff(F_sym, 1)) == 0

# Flux through a paraboloid: surface integral of the current against 2 pi int Im(chi* chi')
eta_surface, wave_number = 12.0, 0.7


def wave(rho, height):
    radius = np.hypot(rho, height)
    xi, eta = radius + height, radius - height
    return np.exp(-xi / 2 + 1j * wave_number * eta) / np.sqrt(eta)


def surface_flux(rho):
    height, step = (rho**2 / eta_surface - eta_surface) / 2, 1e-5
    value = np.conj(wave(rho, height))
    d_rho = (wave(rho + step, height) - wave(rho - step, height)) / (2 * step)
    d_z = (wave(rho, height + step) - wave(rho, height - step)) / (2 * step)
    current_rho, current_z = (value * d_rho).imag, (value * d_z).imag
    return 2 * np.pi * rho * (current_rho * rho / eta_surface - current_z)


flux_direct = quad(surface_flux, 0, 22, limit=200)[0]
flux_formula = 2 * np.pi * quad(lambda xi: wave_number * np.exp(-xi), 0, 50)[0]
assert abs(flux_direct / flux_formula - 1) < 1e-6

# Turning-point connection: the outgoing combination is Bi + i Ai
ai, _, bi, _ = airy(-30.0)
outside = (ai**2 + bi**2) * np.sqrt(30.0)
bi_inside = airy(30.0)[2]
inside = bi_inside**2 * np.sqrt(30.0) * np.exp(-4 / 3 * 30.0**1.5)
assert abs(outside / inside - 1) < 3e-3  # finite-argument Airy corrections
slope_ai, slope_bi = airy(-30.0)[1], airy(-30.0)[3]
assert -(bi * slope_ai - ai * slope_bi) > 0  # current runs out of the barrier

# Closed forms of the two action integrals
F_ex, eta_a = 0.03, 4.0
s_a = np.sqrt(1 - F_ex * eta_a)
# eta = (1 - s^2)/F removes the endpoint singularity
main_num = quad(lambda s: s * s / F_ex, 0, s_a)[0]
main_direct = quad(lambda t: 0.5 * np.sqrt(max(0, 1 - F_ex*t)), eta_a, 1/F_ex)[0]
log_num = quad(lambda s: 2 / (1 - s * s), 0, s_a)[0]
assert abs(main_num - s_a**3 / (3 * F_ex)) < 1e-9
assert abs(main_direct - s_a**3 / (3 * F_ex)) < 1e-6
assert abs(log_num - np.log((1 + s_a) / (1 - s_a))) < 1e-9


def matched_ratio(field, eta0, distorted=False):
    """Rate from the full WKB action and the tail at eta0, over the leading rate."""
    mp.mp.dps = 30
    F = mp.mpf(str(field))
    eta0 = mp.mpf(eta0)

    def p_squared(t):
        return -mp.mpf(1) / 4 + 1 / (2 * t) + 1 / (4 * t * t) + F * t / 4

    eta1 = mp.findroot(p_squared, 1 / F)
    nodes = [eta0]
    while nodes[-1] * 10 < eta1 / 2:
        nodes.append(nodes[-1] * 10)
    nodes.append(eta1)
    action = mp.quad(lambda t: mp.sqrt(abs(p_squared(t))), nodes)
    log_rate = mp.log(2 * eta0 * mp.sqrt(-p_squared(eta0))) - eta0 - 2 * action
    if distorted:
        log_rate += 2 * mp.log(1 + F * (eta0**2 / 8 + eta0 / 2))
    return float(mp.exp(log_rate - mp.log(4 / F) + 2 / (3 * F)))


F_tiny = 1e-6
match_points = (5, 30, 300, 2000)
plateau = {e: matched_ratio(F_tiny, e) for e in match_points}
corrected_300 = matched_ratio(F_tiny, 300, distorted=True)
assert abs(plateau[30] - 1) < 5e-3
assert abs(plateau[2000] - np.exp(-F_tiny * 2000**2 / 4)) < 0.01
assert abs(corrected_300 - 1) < 1e-3 < abs(plateau[300] - 1)


def regular_solution(position, beta, energy, field, terms):
    """Power series of (x w')' + (E x/2 - field x^2/4 + beta) w = 0, w(0) = 1."""
    c1 = -beta * position
    c2 = -energy * position**2 / 2
    c3 = field * position**3 / 4
    t3, t2, t1 = mp.mpf(0), mp.mpf(0), mp.mpf(1)
    total = t1
    for k in range(1, terms):
        new = (c1 * t1 + c2 * t2 + c3 * t3) / (k * k)
        total += new
        t3, t2, t1 = t2, t1, new
    return total


def resonance(field, reach=3, angle=None):
    """Newton search for complex E and beta1; returns Re E, Gamma, Re beta1."""
    mp.mp.dps = int(1.2 / field) + 40
    F = mp.mpf(str(field))
    angle = mp.pi / 3 if angle is None else mp.mpf(angle)
    xi_end = reach / F
    eta_end = xi_end * mp.expj(angle)
    terms = int((3.5 * reach) / field) + 100
    h = mp.mpf(10)**(-30)
    energy = mp.mpc(-0.5 - 2.25 * field**2)
    beta = mp.mpc(0.5 + field / 2)
    goal = mp.exp(-2 / (3 * F)) * mp.mpf(10)**(-10)

    def ends(e, b):
        return (regular_solution(xi_end, b, e, F, terms),
                regular_solution(eta_end, 1 - b, e, -F, terms))

    for _ in range(30):
        f0, g0 = ends(energy, beta)
        f_e, g_e = ends(energy + h, beta)
        f_b, g_b = ends(energy, beta + h)
        a11, a12 = (f_e - f0) / h, (f_b - f0) / h
        a21, a22 = (g_e - g0) / h, (g_b - g0) / h
        det = a11 * a22 - a12 * a21
        step_e = (-f0 * a22 + g0 * a12) / det
        step_b = (-g0 * a11 + f0 * a21) / det
        energy += step_e
        beta += step_b
        if abs(step_e) + abs(step_b) < goal:
            break
    else:
        raise AssertionError("resonance search did not converge")
    return float(energy.real), float(-2 * energy.imag), float(beta.real)


fields = (0.005, 0.01, 0.02, 0.03, 0.05, 0.1)
exact = {F: resonance(F) for F in fields}
ratios = {F: exact[F][1] / leading_rate(F) for F in fields}

# The resonance must not depend on the end point or on the complex ray
other_ray = resonance(0.05, reach=4, angle=0.9)
assert abs(other_ray[1] / exact[0.05][1] - 1) < 1e-8

# Weak-field limit, order of the corrections, and overestimate at finite field
curvature, slope, limit = np.polyfit(fields[:3], [ratios[F] for F in fields[:3]], 2)
assert abs(limit - 1) < 1e-3
ordered = [ratios[F] for F in fields]
assert all(a > b for a, b in zip(ordered, ordered[1:])) and 0 < ordered[-1]
assert ordered[0] < 1
F_low = fields[0]
stark_coefficient = (exact[F_low][0] + 0.5) / F_low**2
beta_coefficient = (exact[F_low][2] - 0.5) / F_low
assert abs(stark_coefficient + 9 / 4) < 0.01
assert abs(beta_coefficient - 0.5) < 0.01

field_unit = physical_constants["atomic unit of electric field"][0]
time_unit = physical_constants["atomic unit of time"][0]
rate_ex = leading_rate(F_ex)
print(f"Example field F = {F_ex} a.u. = {F_ex * field_unit:.4e} V/m")
print(f"Approximate outer turning point 1/F = {1 / F_ex:.3f} bohr")
print(f"Upper matching scale F^(-1/2) = {F_ex**-0.5:.3f} bohr")
print(f"Exponent 2/(3F) = {2 / (3 * F_ex):.4f} (dimensionless)")
print(f"Exponential factor = {np.exp(-2 / (3 * F_ex)):.4e} (dimensionless)")
print(f"Prefactor 4/F = {4 / F_ex:.3f} a.u.")
print(f"Leading rate = {rate_ex:.4e} a.u. = {rate_ex / time_unit:.4e} s^-1")
print(f"Leading lifetime = {time_unit / rate_ex:.4e} s")
print(f"Resonance rate = {exact[F_ex][1]:.4e} a.u. = "
      f"{exact[F_ex][1] / time_unit:.4e} s^-1")
print(f"Resonance lifetime = {time_unit / exact[F_ex][1]:.4e} s")
print(f"Resonance position Re E = {exact[F_ex][0]:.8f} hartree")
print(f"Separation constant Re beta1 = {exact[F_ex][2]:.6f} (dimensionless)")
print("Field (a.u.), leading rate (a.u.), resonance rate (a.u.), resonance/leading")
for F in fields:
    print(f"  {F:.3f}  {leading_rate(F):.4e}  {exact[F][1]:.4e}  {ratios[F]:.5f}")
print(f"Ratio extrapolated to F = 0: {limit:.6f} (dimensionless)")
print(f"Slope of ratio at F = 0: {slope:.3f} per a.u. of field")
print(f"(Re E + 1/2)/F^2 at F = {F_low}: {stark_coefficient:.5f} a.u.")
print(f"(Re beta1 - 1/2)/F at F = {F_low}: {beta_coefficient:.5f} a.u.")
print(f"Matching test at F = {F_tiny:.0e} a.u.; F^(-1/2) = {F_tiny**-0.5:.0f} bohr")
print("eta0 (bohr), F eta0^2 (a.u.), matched rate/leading rate")
for e in match_points:
    print(f"  {e:5d}  {F_tiny * e**2:.6f}  {plateau[e]:.6f}")
print(f"With first-order distorted tail, eta0 = 300 bohr: ratio {corrected_300:.6f}")
print("every check passed")
```

Output:

```
Example field F = 0.03 a.u. = 1.5427e+10 V/m
Approximate outer turning point 1/F = 33.333 bohr
Upper matching scale F^(-1/2) = 5.774 bohr
Exponent 2/(3F) = 22.2222 (dimensionless)
Exponential factor = 2.2336e-10 (dimensionless)
Prefactor 4/F = 133.333 a.u.
Leading rate = 2.9782e-08 a.u. = 1.2312e+09 s^-1
Leading lifetime = 8.1220e-10 s
Resonance rate = 2.2375e-08 a.u. = 9.2503e+08 s^-1
Resonance lifetime = 1.0811e-09 s
Resonance position Re E = -0.50207427 hartree
Separation constant Re beta1 = 0.515095 (dimensionless)
Field (a.u.), leading rate (a.u.), resonance rate (a.u.), resonance/leading
  0.005  9.9348e-56  9.4980e-56  0.95604
  0.010  4.4575e-27  4.0708e-27  0.91323
  0.020  6.6765e-13  5.5459e-13  0.83066
  0.030  2.9782e-08  2.2375e-08  0.75131
  0.050  1.2957e-04  7.7184e-05  0.59571
  0.100  5.0905e-02  1.4538e-02  0.28559
Ratio extrapolated to F = 0: 0.999848 (dimensionless)
Slope of ratio at F = 0: -8.863 per a.u. of field
(Re E + 1/2)/F^2 at F = 0.005: -2.25139 a.u.
(Re beta1 - 1/2)/F at F = 0.005: 0.50008 a.u.
Matching test at F = 1e-06 a.u.; F^(-1/2) = 1000 bohr
eta0 (bohr), F eta0^2 (a.u.), matched rate/leading rate
      5  0.000025  0.937551
     30  0.000900  0.998571
    300  0.090000  0.977453
   2000  4.000000  0.367023
With first-order distorted tail, eta0 = 300 bohr: ratio 0.999866
every check passed
```
